\section*{Thermoreflectance ratio from pulse-train sidebands, checked by summing pulses in time}

\section{What scaling and periodicity fix}

A pulsed pump beam, modulated at angular frequency $\omega_0$, heats a metal film. A probe pulse arrives a delay $\tau$ after each pump pulse and reads the surface temperature through the reflectance. A lock-in amplifier returns the in-phase and out-of-phase parts of the signal at $\omega_0$. We want their ratio.

Assume that heat flow is linear and that the reflectance change is proportional to temperature. The pump energy, the probe power and the thermoreflectance coefficient then multiply both parts equally and cancel in the ratio.

A second scaling limits what the ratio can reveal. Let $C$ be heat capacity per volume, $\kappa$ thermal conductivity and $G$ interface conductance. Multiply every $C$, $\kappa$ and $G$ by one factor $a$. The heat equation $C\,\partial_t\theta=\nabla\cdot(\kappa\nabla\theta)$ is unchanged, while a given absorbed flux produces a temperature $\theta/a$. The ratio stays the same, so it measures thermal properties relative to one another. One of them, in practice the heat capacity of the metal film, must be known.

Periodicity fixes the form of the signal. Let the pump pulses be separated by $T$, with $\omega_s=2\pi/T$, and give the modulation the complex form $e^{i\omega_0t}$. Shifting time by $T$ multiplies the pump by $e^{i\omega_0T}$, so the steady response obeys $\theta(t+T)=e^{i\omega_0T}\theta(t)$. Hence $\theta(t)e^{-i\omega_0t}$ has period $T$, and $\theta$ contains only the frequencies $\omega_0+m\omega_s$ with integer $m$. These are the sidebands.

\section{A stack reduced to one exponential}

Replace the sample by one heat capacity that leaks at rate $\gamma$. After a unit pulse its temperature is $h(t)=Ae^{-\gamma t}$ for $t>0$. At delay $\tau$ the probe sees the latest pulse, of age $\tau$, and earlier ones of age $lT+\tau$. A pulse of age $t$ carries the modulation phase of a time $t$ ago, hence a factor $e^{-i\omega_0t}$:
\begin{equation}
Z(\tau)=\sum_{l=0}^{\infty}Ae^{-(\gamma+i\omega_0)(lT+\tau)}
=\frac{Ae^{-(\gamma+i\omega_0)\tau}}{1-e^{-(\gamma+i\omega_0)T}} .
\end{equation}

Take four pulses per modulation period, so $e^{-i\omega_0T}=-i$, and let half the heat survive each interval. The common factor of the series is $-i/2$. Just after a pulse,
\begin{equation}
\frac{Z(0^+)}{A}=1-\frac i2-\frac14+\frac i8+\cdots
=\frac1{1+i/2}=0.8-0.4i .
\end{equation}
The temperature lags, so the imaginary part is negative. We define
\begin{equation}
R=-\frac{\operatorname{Re}Z}{\operatorname{Im}Z},
\end{equation}
which is $2$ here. The partial sums give $R=\infty,\,2,\,1.5,\,2,\ldots$: one pulse has no out-of-phase part at zero delay, and accumulation supplies it.

Now compute the same signal from its Fourier series in $\tau$. With $s_m=\gamma+i(\omega_0+m\omega_s)$, the coefficient is
\begin{equation}
\frac1T\int_0^TZ(\tau)e^{-im\omega_s\tau}d\tau
=\frac{A}{T}\,\frac{1-e^{-s_mT}}{s_m\,[1-e^{-(\gamma+i\omega_0)T}]}
=\frac1T\frac{A}{s_m},
\end{equation}
because $e^{-im\omega_sT}=1$ makes the two brackets equal. Since $A/(\gamma+i\omega)$ is the Fourier transform $H(\omega)$ of $h$, each sideband contributes $H(\omega_0+m\omega_s)/T$.

At $\tau=0$ the signal jumps. Just before the pulse it is $Z(0^-)=Z(0^+)-A=(-0.2-0.4i)A$. The symmetric sideband sum converges there to the midpoint, $(0.3-0.4i)A$, and not to $Z(0^+)$. The jump is real, so the out-of-phase part is continuous.

\section{The general pulse sum and the lock-in phase}

For a real sample let $h(t)$ be the probe-weighted surface temperature per absorbed joule, zero for $t<0$, and let $H(\omega)=\int_0^\infty h(t)e^{-i\omega t}dt$. The pulse energies are $E_n=\frac E2(1+\cos\omega_0nT)$. At the probe time $t_j=jT+\tau$ the pulse numbered $j-l$ has age $lT+\tau$, so $(j-l)T=t_j-(lT+\tau)$. The modulated part of the temperature is therefore
\begin{equation}
\theta_j=\frac E2\operatorname{Re}\left[e^{i\omega_0t_j}Z(\tau)\right],
\qquad
Z(\tau)=\sum_{l=0}^{\infty}h(lT+\tau)e^{-i\omega_0(lT+\tau)} .
\label{time}
\end{equation}
The lock-in forms $2\langle\theta_je^{-i\omega_0t_j}\rangle=\frac E2\left[Z+Z^*\langle e^{-2i\omega_0t_j}\rangle\right]$. The last average vanishes unless $2\omega_0$ is a multiple of $\omega_s$, a case we exclude. The unmodulated part then averages to zero too. The modulation is taken as purely sinusoidal. When $\omega_s/\omega_0$ is a whole number, as in the example below, or more generally a ratio of small whole numbers, harmonics of another waveform can fall on $\omega_0$ in the pulse train, where no later filter can separate them. For a delayed probe they multiply $Z$ by a constant complex factor, whose phase must be removed when the lock-in phase is set.

The Fourier coefficient follows as before. The integrals over successive intervals of length $T$ join into one integral from zero to infinity:
\begin{equation}
Z(\tau)=\frac1T\sum_{m=-\infty}^{\infty}H(\omega_0+m\omega_s)e^{im\omega_s\tau}.
\label{side}
\end{equation}

The delay stage matters. Delaying the probe gives $Z$. Advancing the pump before its modulator also gives $Z$, since the modulation is applied after the advance; this relies on the sinusoidal waveform, because aliased harmonics would here give a factor that changes with delay. If the pump is advanced after the modulator, its phase travels with the pulse. The sum then contains $e^{-i\omega_0lT}$ instead of $e^{-i\omega_0(lT+\tau)}$, and the signal is $e^{i\omega_0\tau}Z$.

\section{The layered response}

The layers are uniform in the plane, the top surface is insulated, and heat is absorbed at the surface. For radial wavenumber $k$ and time factor $e^{i\omega t}$ the heat equation becomes
\begin{equation}
\frac{d^2\hat\theta}{dz^2}=q^2\hat\theta,\qquad
q^2=k^2+\frac{i\omega C}{\kappa},\qquad \operatorname{Re}q>0 .
\end{equation}
Let $F=-\kappa\,d\hat\theta/dz$ be the downward flux and $\zeta=\hat\theta/F$ the thermal impedance. In a thick substrate $\hat\theta\propto e^{-qz}$, so $\zeta=1/(\kappa q)$. Across an interface the temperature drops by $F/G$, so $1/G$ is added to $\zeta$.

In a layer of thickness $d$ write $\zeta_f=1/(\kappa q)$. Solving from the top values $\hat\theta_0,F_0$ gives
\begin{align}
\hat\theta(d)&=\hat\theta_0\cosh qd-\zeta_fF_0\sinh qd,\\
F(d)&=F_0\cosh qd-(\hat\theta_0/\zeta_f)\sinh qd .
\end{align}
Impose $\hat\theta(d)=\zeta_bF(d)$, where $\zeta_b$ is the impedance below. Collecting $\hat\theta_0$ and $F_0$, then dividing by $\cosh qd$, gives
\begin{equation}
\zeta_{\rm top}=\frac{\hat\theta_0}{F_0}
=\zeta_f\,\frac{\zeta_b+\zeta_f\tanh qd}{\zeta_f+\zeta_b\tanh qd}.
\end{equation}
Working upward from the substrate gives the surface impedance $\zeta(k,\omega)$.

A normalized Gaussian spot $2e^{-2r^2/w^2}/(\pi w^2)$ has Hankel transform $e^{-k^2w^2/8}$. The pump and the probe each supply one such factor:
\begin{equation}
H(\omega)=\frac1{2\pi}\int_0^\infty k\,\zeta(k,\omega)e^{-k^2W^2/8}dk,
\qquad W^2=w_{\rm pump}^2+w_{\rm probe}^2 .
\end{equation}
If $\zeta$ does not depend on $k$, the integral gives $H=2\zeta/(\pi W^2)$.

A uniform half-space, with $D=\kappa/C$, checks this in real space. A plane pulse at an insulated surface leaves the surface temperature $1/(C\sqrt{\pi Dt})$ per unit areal energy. Sideways, the pump variance per axis grows to $w_{\rm pump}^2/4+2Dt$, and overlap with the probe adds $w_{\rm probe}^2/4$:
\begin{equation}
h(t)=\frac1{C\sqrt{\pi Dt}}\;\frac1{2\pi(W^2/4+2Dt)} .
\end{equation}
With silicon's values from the example below in every layer, no interface resistance, 3~$\mu$m spots and 1~MHz, the transform of this $h$ agrees with the Hankel result to a relative $3.7\times10^{-9}$.

\section{Making the sideband sum converge}

At high frequency heat stays near the metal surface. Then $\tanh qd\to1$ and $q\to\sqrt{i\omega C/\kappa}$, so
\begin{equation}
H(\omega)\to\frac{2}{\pi W^2}\frac{1}{\sqrt{i\omega\kappa C}} .
\end{equation}
The magnitudes fall as $|m|^{-1/2}$ and their sum diverges. The series converges through the rotation of $z=e^{i\phi}$, with $\phi=\omega_s\tau$. For slowly varying coefficients $a_m$, a cut after $m=M$ omits
\begin{equation}
\sum_{m>M}a_mz^m\simeq\frac{a_{M+1}z^{M+1}}{1-z},
\end{equation}
the geometric series with its coefficient frozen. The negative sidebands omit nearly the complex conjugate. With $a=|a|e^{-i\pi/4}$ and $1-z=-2i\sin(\phi/2)e^{i\phi/2}$, the two tails add to
\begin{equation}
\Delta Z\simeq|a|\,\frac{\cos[(M+\frac12)\phi+\pi/4]}{\sin(\phi/2)} .
\label{tail}
\end{equation}
This is real, so a sharp cut mainly spoils the in-phase signal.

A smooth window removes the problem. Multiply each $H(\omega)$ by
\begin{equation}
B(x)=\left(1+\frac{x^2}{2}\right)e^{-x^2/2}=1-\frac{x^4}{8}+\cdots,
\qquad x=\omega\sigma .
\end{equation}
The quadratic terms cancel. In time this smooths $h$ with a kernel of width $\sigma$, and since $\omega^4$ corresponds to a fourth derivative, the leading change is $-\sigma^4h''''/8$. We take $\sigma=\tau/15$; for delays beyond half a period, $\tau$ is replaced here by the distance to the next pulse. For $h\propto t^{-1/2}$, where $h''''=\frac{105}{16}h/t^4$, the relative change has size $\frac{105}{128}/15^4\approx1.6\times10^{-5}$. A plain Gaussian would leave $\sigma^2h''/2$, or $\frac38/15^2\approx1.7\times10^{-3}$.

At $x=7.5$ the window has fallen to about $2\times10^{-11}$, so the sum may stop at
\begin{equation}
M=\left\lceil\frac{7.5}{\omega_s\sigma}\right\rceil
=\left\lceil\frac{112.5}{\omega_s\tau}\right\rceil .
\end{equation}
The second form holds up to half a period. Short delays cost more sidebands, and $\tau=0$ is excluded because ideal surface pulses make $h$ diverge there.

\section{The independent sum in time}

For the direct road, divide the depth into cells of width $\Delta_i$. For each $k$,
\begin{equation}
c_i\dot\theta_i=g_i(\theta_{i+1}-\theta_i)-g_{i-1}(\theta_i-\theta_{i-1})
-\kappa_i\Delta_ik^2\theta_i,\qquad c_i=C_i\Delta_i .
\end{equation}
Here $1/g_i$ is the sum of the two half-cell resistances and any interface resistance, and there is no flux through the ends. The variables $\sqrt{c_i}\,\theta_i$ make the matrix symmetric. With its decay rates $\lambda_n$ and orthonormal eigenvectors $u_n$, unit heat placed in the top cell gives
\begin{equation}
h_k(t)=\sum_n\frac{u_{n,0}^2}{c_0}e^{-\lambda_nt}.
\end{equation}
The spot-weighted integral over $k$ gives $h(t)$, which is inserted into Eq.~(\ref{time}) for 4000 pulses. This road uses neither the impedance formula nor the window. It shares the physical model and the $k$ integration. The half-space result tests that integration separately, for one uniform solid; it does not test whether the model describes a real sample.

\section{An oxide film on silicon}

The example is 80~nm of aluminium on 200~nm of thermal SiO$_2$ on silicon. For Al, SiO$_2$ and Si in turn, $\kappa=180$, $1.35$ and $140$~W/(m\,K), and $C=2.43$, $1.65$ and $1.65$~MJ/(m$^3$\,K). The upper and lower interfaces have $G=100$ and $200$~MW/(m$^2$\,K). The pulse rate is 80~MHz, the modulation 10~MHz, and both spots have 10~$\mu$m radius.

The scale of $Z$ can be found by hand. Heat spread evenly through the aluminium gives
\begin{equation}
\frac{2}{\pi W^2}\frac1{Cd}
=\frac{3.18\times10^9\ {\rm m^{-2}}}{0.194\ {\rm J/(m^2K)}}
\approx16.4\ {\rm K/nJ}.
\end{equation}
The computed single-pulse value at 0.1~ns is 16.0~K/nJ; some heat has already left. The full signals are:

\begin{center}
\begin{tabular}{ccccc}
$\tau$ (ns) & $M$ & Re $Z$ (K/nJ) & Im $Z$ (K/nJ) & $R$\\
0.1 & 2239 & 15.17 & $-10.78$ & 1.407\\
0.5 & 448 & 13.59 & $-11.01$ & 1.234\\
1.0 & 224 & 12.24 & $-11.24$ & 1.089\\
3.0 & 75 & 8.65 & $-11.79$ & 0.733
\end{tabular}
\end{center}

From 0.1 to 3~ns the in-phase part falls by 43\%, while the out-of-phase part grows by 9\% in magnitude.

The two roads give $R=1.40686$ and $1.40699$ at 0.1~ns; these digits compare numerical methods and are not physical accuracy. Over the four delays the largest relative mismatch in $Z$ is $2.6\times10^{-4}$ with 4~nm cells and $6.4\times10^{-5}$ with 2~nm cells, the growth of the silicon cells being refined as well. The fourfold drop is that of a second-order depth grid. Halving $\sigma$ changes $Z$ at 0.1~ns by a relative $9.5\times10^{-7}$.

Sharp cuts do much worse. At 0.1~ns, $M=1000$, $3000$ and $10000$ leave relative errors in $Z$ of 2.6\%, 1.5\% and 0.80\%. Here $\phi=2\pi\times0.008$, so each $M\phi$ is a whole number of turns. The cosine in Eq.~(\ref{tail}) is therefore the same for all three, and the errors fall nearly as $M^{-1/2}$. For $M=3000$, the high-frequency form of $H/T$ gives $|a|\approx0.0099$~K/nJ, and
\begin{equation}
\Delta Z\approx0.0099\times\frac{0.69}{0.0251}\approx0.27\ {\rm K/nJ}.
\end{equation}
Divided by $|Z|=18.6$~K/nJ, this is the 1.5\% found.

\section{What accumulation does}

At 0.1~ns the latest pulse alone gives $R=\cot\omega_0\tau=159$, whatever the sample: the same real $h$ multiplies both parts. Adding 1, 3, 10, 100 and 1000 earlier pulses gives $R=3.79$, $1.24$, $1.48$, $1.402$ and $1.407$. The out-of-phase part moves from $-0.10$ to $-10.78$~K/nJ, so nearly all of it comes from earlier pulses.

The first earlier pulse adds $5.49-5.56i$~K/nJ, of magnitude 7.8. About 49\% of the 0.1~ns temperature thus survives one period, close to the half assumed in the hand example. With eight pulses per modulation period and a surviving fraction $\rho=\frac12$, the exponential model gives, just after a pulse,
\begin{equation}
R=\frac{1-\rho\cos45^\circ}{\rho\sin45^\circ}=\frac{0.646}{0.354}=1.83 .
\end{equation}
The layered result at 0.1~ns is lower because older pulses decay more slowly than one exponential allows. The second and third earlier pulses together add $-3.25-9.00i$~K/nJ, whereas continued decay by 0.49 per period would give about $-1.4-5.1i$. Still older pulses, whose phases have turned further, partly undo this: keeping the first three earlier pulses and then decaying by 0.49 per period gives $R=1.18$, and the slow tail raises it to 1.41.

The jump between $-0.1$ and $+0.1$~ns is $15.82-0.04i$~K/nJ, real to about 0.2\%. This allows the lock-in phase to be set by requiring the out-of-phase signal to be continuous in the limit of zero delay. The limit matters: simply equating the out-of-phase values at $-0.1$ and $+0.1$~ns would misset the phase by about $0.14^\circ$, which raises $R$ at 0.1~ns by 0.5\% and the fitted oxide conductivity by about 1.4\%.

The delay convention is a large effect at 3~ns, where $\omega_0\tau=10.8^\circ$. Rotating $8.65-11.79i$ by this angle gives
\begin{equation}
R=\frac{8.65\cos10.8^\circ+11.79\sin10.8^\circ}
{11.79\cos10.8^\circ-8.65\sin10.8^\circ}
=\frac{10.71}{9.96}\approx1.075,
\end{equation}
instead of 0.733. A simulated lock-in, started from a cold sample with the non-negative pulse energies $E_n$, gives 1.074 and 0.733 for the two arrangements.

\section{From the ratio to the oxide conductivity}

At 0.1~ns, $d\ln R/d\ln p$ is $0.36$ for the oxide conductivity, $0.28$ for the oxide heat capacity, $-0.65$ for the aluminium thickness and $-0.70$ for the aluminium heat capacity, each varied alone. For the upper interface conductance it is $0.02$, so small errors in that value matter little. This holds only near the assumed value: if the true conductance is 50 where 100~MW/(m$^2$\,K) is assumed, $R$ is 3.1\% lower and the fitted oxide conductivity about 8.5\% too low. If the assumed aluminium thickness is 3\% too large, the model ratio is about 1.9\% too low. Fitting the oxide conductivity, with all else fixed, then raises it by $3\%\times0.65/0.36\approx5\%$.

The example's properties are rough typical room-temperature values for an oxide film measured under aluminium, not fitted data; a third figure in them only fixes the model input and claims no accuracy. A real sample breaks the assumption of an insulated top. Air above the film raises $R$ by 0.25\% at 0.1~ns, which an analysis without air reads as an oxide conductivity 0.7\% too high. Fourier's law may also fail in the silicon. Lowering its conductivity by 30\%, a rough stand-in for that failure, gives an apparent oxide change of $+0.4$\%. Spreading both the absorbed heat and the probe's reading over a rough optical depth of 8~nm gives $-0.14$\%. Hot electrons can carry the absorbed energy deeper before it reaches the lattice: an exponential deposit depth of 27~nm, a rough electron diffusion length for aluminium, read over 8~nm gives about $-0.5$\%, and nearly uniform heating of the film gives about $-1.2$\%. A pulse correlation width of 0.3~ps rms is negligible. An absorbed mean pump power of 2~mW warms the surface by a time-averaged 1.3~K when weighted by the probe spot, and by 2.3~K at the spot centre; the oxide below is cooler than the surface above it. At a rough 0.1\% per kelvin this changes the oxide conductivity by about 0.1\% on the probe-weighted average and by at most about 0.2\% locally. The temperature swings about the average and the probe heating are not included.

For these parameters, then, a few per cent of uncertainty in the aluminium thickness outweighs each neglected effect sized in the previous paragraph, though not the error made when the true upper interface conductance is half the assumed value. Sound crosses the aluminium and returns in roughly 25~ps, so 0.1~ns is four round trips after the pulse; any acoustic ringing left by then is outside the model. So are patterned structures, whose layers are not uniform across the heated area. The numerical output below lists the remaining values.

\section*{Calculated quantities}
\begin{verbatim}
Inputs: pulse rate 80 MHz, modulation 10 MHz, spots 10 um
Al: 80 nm, k = 180.00 W/(m K), C = 2.43 MJ/(m3 K)
SiO2: 200 nm, k = 1.35 W/(m K), C = 1.65 MJ/(m3 K)
Si: thick, k = 140.00 W/(m K), C = 1.65 MJ/(m3 K)
G Al/SiO2 = 100, G SiO2/Si = 200 MW/(m2 K)
Pulse period = 12.50 ns
Oxide penetration depth at modulation = 161.4 nm
Half-space relative error = 3.7e-09
delay 0.1 ns: M = 2239, Re Z = 15.1700, Im Z = -10.7829 K/nJ
   R sideband = 1.40686, R direct = 1.40699
delay 0.5 ns: M = 448, Re Z = 13.5868, Im Z = -11.0136 K/nJ
   R sideband = 1.23363, R direct = 1.23374
delay 1.0 ns: M = 224, Re Z = 12.2427, Im Z = -11.2430 K/nJ
   R sideband = 1.08892, R direct = 1.08900
delay 3.0 ns: M = 75, Re Z = 8.6489, Im Z = -11.7944 K/nJ
   R sideband = 0.73331, R direct = 0.73334
Largest relative Z mismatch, 4 nm grid = 2.6e-04
Largest relative Z mismatch, 2 nm grid = 6.4e-05
Window change, sigma tau/15 to tau/30 = 9.5e-07
sharp cut M = 100 at 0.1 ns: R = 1.25573, relative Z error = 8.8e-02
sharp cut M = 1000 at 0.1 ns: R = 1.36277, relative Z error = 2.6e-02
sharp cut M = 3000 at 0.1 ns: R = 1.38156, relative Z error = 1.5e-02
sharp cut M = 10000 at 0.1 ns: R = 1.39304, relative Z error = 8.0e-03
0 earlier pulses: Re Z = 15.9660, Im Z = -0.1003 K/nJ, R = 159.1528
1 earlier pulses: Re Z = 21.4547, Im Z = -5.6585 K/nJ, R = 3.7916
3 earlier pulses: Re Z = 18.2039, Im Z = -14.6634 K/nJ, R = 1.2415
10 earlier pulses: Re Z = 16.2876, Im Z = -10.9994 K/nJ, R = 1.4808
100 earlier pulses: Re Z = 15.1602, Im Z = -10.8102 K/nJ, R = 1.4024
1000 earlier pulses: Re Z = 15.1716, Im Z = -10.7819 K/nJ, R = 1.4071
Jump from -0.1 to +0.1 ns: real 15.8244, imaginary -0.0374 K/nJ
Lock-in simulation at 3 ns, probe delayed: R = 0.73334
Same, pump advanced after modulator: R = 1.07441
Phase between these conventions = 10.80 deg
sensitivity dlnR/dln(k_ox) at 0.1 ns = 0.3629
sensitivity dlnR/dln(c_ox) at 0.1 ns = 0.2810
sensitivity dlnR/dln(d_ox) at 0.1 ns = -0.0816
sensitivity dlnR/dln(d_al) at 0.1 ns = -0.6476
sensitivity dlnR/dln(c_al) at 0.1 ns = -0.6986
sensitivity dlnR/dln(g_top) at 0.1 ns = 0.0248
sensitivity dlnR/dln(g_bot) at 0.1 ns = 0.0029
sensitivity dlnR/dln(k_si) at 0.1 ns = -0.0041
sensitivity dlnR/dln(spot) at 0.1 ns = -0.0847
air above the film: R change 0.24726 %, apparent k_ox change 0.68128 %
optical depth 8 nm: R change -0.04987 %, apparent k_ox change -0.13742 %
pulse correlation 0.3 ps rms: R change 0.00001 %, apparent k_ox change 0.00002 %
silicon conductivity -30 %: R change 0.15570 %, apparent k_ox change 0.42898 %
Absorbed mean power 2.0 mW: steady rise = 1.33 K
Largest single-pulse rise at 0.1 ns = 0.80 K
Oxide k change from steady rise, rough = 0.13 %
Al acoustic round trip at rough 6.4 nm/ps = 25.0 ps
\end{verbatim}
